# Strain Relaxation by Inclined Edge Threading Dislocations in c-Plane Nitride Films: a numerical check

```python
# Result under test: inclined edge threads in a c-plane film relax the
# thickness-averaged biaxial strain by (1/4) b rho h tan(alpha).
# b: Burgers length; rho: threads per basal-plane area; h: film thickness;
# alpha: inclination from the film normal z. Each thread leans along z x b,
# with b the displacement closure of a right-handed circuit about the upward
# line. Three Burgers axes, both signs, are equally populated.
# Relief is positive when it reduces compression.
import numpy as np
import sympy as sp
from scipy.integrate import quad

rng = np.random.default_rng(12345)


# ---------- explicit threads counted through vertical rectangles ----------
def counted_relief(direction_deg, azimuth_deg=0.0, axes=3, random_sign=False):
    """Thickness-averaged relief / (b rho h tan alpha), and standard error."""
    count, width, run = 400000, 0.6, 0.05   # unit box; run = h tan(alpha)
    start = rng.uniform(-0.5, 0.5, (count, 2))
    if axes == 3:
        burgers_angle = rng.integers(0, 6, count) * np.pi / 3
    else:
        burgers_angle = rng.integers(0, 2, count) * np.pi
    lean_angle = burgers_angle + np.pi / 2 + np.radians(azimuth_deg)
    if random_sign:
        lean_angle = lean_angle + np.pi * rng.integers(0, 2, count)
    t = np.radians(direction_deg)
    along = np.array([np.cos(t), np.sin(t)])
    normal = np.array([-np.sin(t), np.cos(t)])
    lean = np.column_stack([np.cos(lean_angle), np.sin(lean_angle)])
    speed = lean @ normal
    safe_speed = np.where(np.abs(speed) > 1e-12, speed, 1e-12)
    fraction = -(start @ normal) / (run * safe_speed)   # crossing height / h
    inside = (fraction > 0) & (fraction < 1) & (np.abs(speed) > 1e-12)
    place = (start @ along)[inside] + run * fraction[inside] * (lean @ along)[inside]
    hit = np.flatnonzero(inside)[np.abs(place) < width / 2]
    # A closure present above the crossing height acts on the rest of the film.
    terms = np.cos(burgers_angle[hit] - t) * np.sign(speed[hit]) * (1 - fraction[hit])
    scale = width * count * run
    return terms.sum() / scale, np.sqrt((terms**2).sum()) / scale


direction_results = []
for angle in (0.0, 23.0, 71.0):
    value, error = counted_relief(angle)
    assert abs(value - 0.25) < 4.5 * error
    direction_results.append(value)
turned, turned_error = counted_relief(23.0, azimuth_deg=60.0)
assert abs(turned - 0.25 * np.cos(np.pi / 3)) < 4.5 * turned_error
unsorted, unsorted_error = counted_relief(23.0, random_sign=True)
assert abs(unsorted) < 4.5 * unsorted_error
single_along, single_error = counted_relief(0.0, axes=1)
single_across, across_error = counted_relief(90.0, axes=1)
assert abs(single_along - 0.5) < 4.5 * single_error
assert abs(single_across) < 4.5 * across_error + 1e-12

# ---------- elastic field of an edge dislocation below a free surface ----------
# Surface at z=0, dislocation at (0,-d), line along y, unit b along x, mu=1.
x, z, d = sp.symbols("x z d", real=True)
nu = 0.25
strength = 1 / (2 * np.pi * (1 - nu))
r2, s2 = x**2 + (z + d)**2, x**2 + (z - d)**2
airy = -strength * ((z + d) * sp.log(r2 / s2) / 2 + 2 * d * z * (z - d) / s2)
sxx, szz, sxz = sp.diff(airy, z, 2), sp.diff(airy, x, 2), -sp.diff(airy, x, z)
f_sxx, f_szz, f_sxz = [sp.lambdify((x, z, d), s, "numpy") for s in (sxx, szz, sxz)]
surface_x = np.linspace(-4, 4, 33)
assert np.max(np.abs(f_szz(surface_x, 0.0, 0.7))) < 1e-11
assert np.max(np.abs(f_sxz(surface_x, 0.0, 0.7))) < 1e-11
trace = sxx + szz
bilap = sp.lambdify((x, z, d), sp.diff(trace, x, 2) + sp.diff(trace, z, 2), "numpy")
assert abs(bilap(0.37, -0.21, 0.7)) < 1e-8

# Burgers closure from strains and rotation gradients on a closed circle.
exx = (sxx - nu * trace) / 2
ezz = (szz - nu * trace) / 2
exz = sxz / 2
rotation_x = sp.diff(exz, x) - sp.diff(exx, z)
rotation_z = sp.diff(ezz, x) - sp.diff(exz, z)
form_x = sp.lambdify((x, z, d), exx + z * rotation_x, "numpy")
form_z = sp.lambdify((x, z, d), exz + z * rotation_z, "numpy")
theta = 2 * np.pi * np.arange(400) / 400
cx, cz = 0.3 * np.cos(theta), -0.7 + 0.3 * np.sin(theta)
closure = 2 * np.pi * np.mean(-0.3 * np.sin(theta) * form_x(cx, cz, 0.7)
                              + 0.3 * np.cos(theta) * form_z(cx, cz, 0.7))
assert abs(closure - 1) < 1e-8

# A relaxing segment has the opposite sign to this field (tension above it).
points = 6000
phase = -np.pi / 2 + np.pi * (np.arange(points) + 0.5) / points
far_x = np.tan(phase)
measure = (np.pi / points) / np.cos(phase)**2


def relief_stress(height, depth):
    a = f_sxx(far_x, height, depth)
    c = f_szz(far_x, height, depth)
    yy = nu * (a + c)
    return -np.sum(measure * (a + yy)) / 2   # mean over in-plane directions


iso_modulus = 2 * (1 + nu) / (1 - nu)
above = relief_stress(-0.2, 0.7)
below = relief_stress(-0.9, 0.7)
assert abs(above / iso_modulus - 0.5) < 1e-5
assert abs(below / iso_modulus) < 1e-5
cells = 8
film_sum = 0.0
for k in range(cells + 1):
    weight = 0.5 if k in (0, cells) else 1.0
    for j in range(cells):
        film_sum += weight * relief_stress(-k / cells, (j + 0.5) / cells)
elastic_coefficient = film_sum / cells**2 / iso_modulus
assert abs(elastic_coefficient - 0.25) < 1e-5

# ---------- worked example: rough values typical of compressed AlGaN ----------
b_nm, density_cm2, h_nm, alpha_deg, misfit = 0.32, 1e10, 500.0, 18.0, 0.008
rho = density_cm2 * 1e-14                      # nm^-2
slope = np.tan(np.radians(alpha_deg))
run_nm = h_nm * slope
average = b_nm * rho * run_nm / 4
surface = b_nm * rho * run_nm / 2
integrated = quad(lambda q: b_nm * rho * q * slope / 2, 0, h_nm)[0] / h_nm
assert abs(integrated / average - 1) < 1e-10
limit_nm = 2 * misfit / (b_nm * rho * slope)
assert h_nm < limit_nm
c11, c12, c13, c33 = 400.0, 140.0, 100.0, 390.0   # GPa, rough
modulus = c11 + c12 - 2 * c13**2 / c33
compliance = np.linalg.inv(np.array([[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]))
assert abs(modulus * (compliance[0, 0] + compliance[0, 1]) - 1) < 1e-12

# ---------- neglected effect: reactions between threads ----------
# Opposite b annihilate (two lost); b at 120 degrees fuse (one lost).
capture_nm = 5.0
loss_factor = 2 / 3 + np.sqrt(3) / 3
loss_top = loss_factor * rho * capture_nm * run_nm
number, boxes = 1200, 12
side = np.sqrt(number / rho)
lost, variance = 0.0, 0.0
for _ in range(boxes):
    pos = rng.uniform(0, side, (number, 2))
    kind = rng.integers(0, 6, number)
    vel = np.column_stack([np.cos(kind * np.pi / 3), np.sin(kind * np.pi / 3)])
    i, j = np.triu_indices(number, 1)
    gap = (kind[i] - kind[j]) % 6
    keep = (gap == 2) | (gap == 3) | (gap == 4)
    i, j, gap = i[keep], j[keep], gap[keep]
    p = pos[i] - pos[j]
    p -= side * np.round(p / side)
    v = vel[i] - vel[j]
    v2 = np.sum(v**2, axis=1)
    nearest = -np.sum(p * v, axis=1) / v2
    impact2 = np.sum(p**2, axis=1) - nearest**2 * v2
    entry = nearest - np.sqrt(np.maximum(capture_nm**2 - impact2, 0) / v2)
    met = (impact2 < capture_nm**2) & (entry > 0) & (entry < run_nm)
    removed = np.where(gap[met] == 3, 2.0, 1.0)
    lost += removed.sum()
    variance += (removed**2).sum()
counted_loss = lost / (number * boxes)
loss_error = np.sqrt(variance) / (number * boxes)
assert abs(counted_loss - loss_top) < 4.5 * loss_error

# Density obeys d rho/dz = -(loss coefficient) rho^2; integrate its relief.
reacted = surface * quad(lambda q: np.log1p(loss_top * q) / loss_top, 0, 1)[0]
reaction_loss = 1 - reacted / average
top_density_ratio = 1 / (1 + loss_top)

# ---------- other neglected effects ----------
spread_deg = 10.0
spread = np.radians(spread_deg)
azimuth_factor = quad(lambda q: np.cos(q) * np.exp(-q**2 / (2 * spread**2))
                      / (spread * np.sqrt(2 * np.pi)), -8 * spread, 8 * spread)[0]
substrate_um, film_um = 430.0, h_nm / 1000
lo, hi = -substrate_um, film_um
moments = [(hi**n - lo**n) / n for n in (1, 2, 3)]
gradient = surface / film_um
# Zero total force and moment, equal moduli in film and substrate.
shift, curve = np.linalg.solve([[moments[0], moments[1]], [moments[1], moments[2]]],
                               [-gradient * film_um**2 / 2, -gradient * film_um**3 / 3])
bending_loss = -(shift + curve * film_um / 2) / average
assert abs(bending_loss / (4 * film_um / substrate_um) - 1) < 0.02
cooling_K, expansion_gap = 1000.0, 2e-6
thermal_strain = cooling_K * expansion_gap

print("TESTS (relief divided by b rho h tan alpha, dimensionless)")
for angle, value in zip((0, 23, 71), direction_results):
    print(f"counted threads, direction {angle} deg: {value:.4f}")
print(f"all leans turned by 60 deg: {turned:.4f}")
print(f"lean sign uncorrelated with b: {unsorted:.4f}")
print(f"one Burgers axis, along b: {single_along:.4f}")
print(f"one Burgers axis, across b: {abs(single_across):.4f}")
print(f"elastic half-space coefficient: {elastic_coefficient:.6f}")
print(f"Burgers closure / b: {closure:.8f}")
print(f"segment stress above / (M b per length): {above / iso_modulus:.6f}")
print(f"segment stress below / (M b per length): {abs(below / iso_modulus):.6f}")
print("EXAMPLE (rough inputs)")
print(f"Burgers length: {b_nm:.2f} nm")
print(f"edge-thread density: {density_cm2:.1e} cm^-2")
print(f"film thickness: {h_nm:.0f} nm")
print(f"inclination: {alpha_deg:.0f} deg; tan alpha: {slope:.4f}")
print(f"compressive misfit: {100 * misfit:.2f} percent")
print(f"projected thread length: {run_nm:.1f} nm")
print(f"thread spacing scale rho^(-1/2): {rho**-0.5:.1f} nm")
print(f"surface relief: {100 * surface:.4f} percent")
print(f"thickness-averaged relief: {100 * average:.4f} percent")
print(f"share of misfit relieved on average: {100 * average / misfit:.1f} percent")
print(f"mean residual compression: {100 * (misfit - average):.4f} percent")
print(f"surface residual compression: {100 * (misfit - surface):.4f} percent")
print(f"C11, C12, C13, C33: {c11:.0f}, {c12:.0f}, {c13:.0f}, {c33:.0f} GPa")
print(f"biaxial modulus: {modulus:.1f} GPa")
print(f"initial compressive stress: {modulus * misfit:.3f} GPa")
print(f"mean stress relief: {modulus * average:.3f} GPa")
print(f"mean residual compressive stress: {modulus * (misfit - average):.3f} GPa")
print(f"thickness at zero surface strain, constant thread density: {limit_nm:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"assumed capture radius: {capture_nm:.1f} nm")
print(f"first-order thread loss, formula: {100 * loss_top:.2f} percent")
print(f"first-order thread loss, counted: {100 * counted_loss:.2f} percent")
print(f"standard error of counted loss: {100 * loss_error:.2f} percent")
print(f"top density / initial density with reactions: {top_density_ratio:.4f}")
print(f"average relief lost to reactions, lost line length only (climb closing the capture gap left out): {100 * reaction_loss:.2f} percent")
print(f"lean azimuth spread (rms): {spread_deg:.0f} deg")
print(f"relief lost to azimuth spread: {100 * (1 - azimuth_factor):.2f} percent")
print(f"substrate thickness: {substrate_um:.0f} um")
print(f"relief lost to substrate strain and bending, relief force only (misfit force left out): {100 * bending_loss:.2f} percent")
print(f"cooling: {cooling_K:.0f} K; expansion gap: {expansion_gap:.1e} K^-1")
print(f"thermal mismatch strain: {100 * thermal_strain:.2f} percent")
print(f"thermal mismatch stress: {modulus * thermal_strain:.3f} GPa")
print("all assertions hold")
```

Printed output:

```
TESTS (relief divided by b rho h tan alpha, dimensionless)
counted threads, direction 0 deg: 0.2497
counted threads, direction 23 deg: 0.2457
counted threads, direction 71 deg: 0.2503
all leans turned by 60 deg: 0.1277
lean sign uncorrelated with b: -0.0091
one Burgers axis, along b: 0.5026
one Burgers axis, across b: 0.0000
elastic half-space coefficient: 0.250000
Burgers closure / b: 1.00000000
segment stress above / (M b per length): 0.500000
segment stress below / (M b per length): 0.000000
EXAMPLE (rough inputs)
Burgers length: 0.32 nm
edge-thread density: 1.0e+10 cm^-2
film thickness: 500 nm
inclination: 18 deg; tan alpha: 0.3249
compressive misfit: 0.80 percent
projected thread length: 162.5 nm
thread spacing scale rho^(-1/2): 100.0 nm
surface relief: 0.2599 percent
thickness-averaged relief: 0.1300 percent
share of misfit relieved on average: 16.2 percent
mean residual compression: 0.6700 percent
surface residual compression: 0.5401 percent
C11, C12, C13, C33: 400, 140, 100, 390 GPa
biaxial modulus: 488.7 GPa
initial compressive stress: 3.910 GPa
mean stress relief: 0.635 GPa
mean residual compressive stress: 3.275 GPa
thickness at zero surface strain, constant thread density: 1539 nm
NEGLECTED EFFECTS
assumed capture radius: 5.0 nm
first-order thread loss, formula: 10.11 percent
first-order thread loss, counted: 10.00 percent
standard error of counted loss: 0.33 percent
top density / initial density with reactions: 0.9082
average relief lost to reactions, lost line length only (climb closing the capture gap left out): 3.21 percent
lean azimuth spread (rms): 10 deg
relief lost to azimuth spread: 1.51 percent
substrate thickness: 430 um
relief lost to substrate strain and bending, relief force only (misfit force left out): 0.46 percent
cooling: 1000 K; expansion gap: 2.0e-06 K^-1
thermal mismatch strain: 0.20 percent
thermal mismatch stress: 0.977 GPa
all assertions hold
```
